\section*{Magnetic-dipole line strengths and the magnetic share of Er$^{3+}$ emission, part 2}

What share of the spontaneous emission on the Er$^{3+}$ line $^4I_{13/2}\to{}^4I_{15/2}$ is magnetic-dipole radiation when the ion sits in a dielectric host?

Angular momenta are in units of $\hbar$. The electron has charge $-e$ and mass $m$. The magnetic coupling is $-\mathbf m\cdot\mathbf B$ with $\mathbf m=-\mu_B(\mathbf L+g_s\mathbf S)$ and $\mu_B=e\hbar/2m$. We use $g_s=2$, so $\mathbf m=-\mu_B\mathbf M$ with $\mathbf M=\mathbf L+2\mathbf S$; another $g_s$ multiplies strengths with $J'\neq J$ by $(g_s-1)^2$.

$P_J$ projects on the $2J+1$ states of a level. The line strength of a Hermitian vector operator $\mathbf V$ is
\begin{equation}
\mathcal S_V(J,J')=\sum_{i=x,y,z}\ \sum_{M,M'}|\langle J'M'|V_i|JM\rangle|^2=\sum_i \mathrm{Tr}\,(P_JV_iP_{J'}V_i).
\label{eq:def}
\end{equation}
With $V_\pm=V_x\pm iV_y$, for any one $M$,
\begin{equation}
\mathcal S_V(J,J')=(2J+1)\sum_{M'}\Big(|V_z|^2+\tfrac12|V_+|^2+\tfrac12|V_-|^2\Big)_{J'M',JM}.
\label{eq:oneM}
\end{equation}
$\mathcal S_{MD}=\mathcal S_M$ is counted in units of $\mu_B^2$. Within one level a vector operator is proportional to $\mathbf J$ (the projection argument); for $\mathbf M$ the factor is $g$.

Spin–orbit coupling mixes $LS$ terms $t$: $|\psi_{J+1}\rangle=\sum_tc_t|t,J+1\rangle$ and $|\psi_J\rangle=\sum_tc'_t|t,J\rangle$, with real coefficients. Phases are fixed by $\langle t,J+1,M{=}J|S_z|t,J,M{=}J\rangle>0$. Then
\begin{equation}
\mathcal S_{MD}=\Big(\sum_tc_t\,c'_t\sqrt{X_t}\Big)^2 ,
\label{eq:mixed}
\end{equation}
where $X_t$ is the strength between $J+1$ and $J$ for the pure term $t$.

Er$^{3+}$ is $4f^{11}$. $J=\tfrac{15}2$ occurs in $^4I,\,^2K,\,^2L$ and $J=\tfrac{13}2$ in $^4I,\,^2K,\,^2I$. The two common terms have $X=19.2$ for $^4I$ ($L=6$, $S=\tfrac32$) and $X=7.4667$ for $^2K$.

\section{Emission rates in a dielectric}

The host is taken as isotropic, transparent, nonmagnetic and without dispersion, with index $n$. The field energy is $\int(\varepsilon_0n^2E^2/2+B^2/2\mu_0)\,dV$. For one mode in a volume $V$ the zero-point energy $\hbar\omega/2$ is shared equally between the two parts, as for any oscillator, so the amplitudes that multiply the photon creation operator obey $VB_0^2/2\mu_0=\hbar\omega/4$ and $V\varepsilon_0n^2E_0^2/2=\hbar\omega/4$:
\begin{equation}
B_0^2=\frac{\mu_0\hbar\omega}{2V},\qquad E_0^2=\frac{\hbar\omega}{2\varepsilon_0n^2V}.
\end{equation}
The number of modes per polarization is $Vk^2dk\,d\Omega/(2\pi)^3$ with $k=n\omega/c$. The golden rule, $2\pi|H_{fi}|^2\delta(\omega-\omega_0)/\hbar^2$ per mode, gives for the coupling $-\mathbf m\cdot\mathbf B$
\begin{equation}
A_{fi}=\frac{2\pi}{\hbar^2}\,\frac{\mu_0\hbar\omega}{2}\,\frac{n^3\omega^2}{8\pi^3c^3}\int d\Omega\sum_{\rm pol}|\hat{\mathbf b}\cdot\mathbf m_{fi}|^2 .
\end{equation}
The two directions $\hat{\mathbf b}$ and $\hat{\mathbf k}$ form an orthonormal triad, so $\sum\hat b_i\hat b_j=\delta_{ij}-\hat k_i\hat k_j$, and $\int\hat k_i\hat k_j\,d\Omega=\tfrac{4\pi}3\delta_{ij}$ by isotropy and the trace. The integral is $\tfrac{8\pi}3|\mathbf m_{fi}|^2$, and the numbers combine to $2\pi\cdot\tfrac12\cdot\tfrac{8\pi}{3}/8\pi^3=1/3\pi$. By \eqref{eq:oneM}, the sum over final sublevels is $\mu_B^2\mathcal S_{MD}/(2J+1)$ for every state of the emitting level $J$:
\begin{equation}
A_{MD}=\frac{\mu_0n^3\omega^3\mu_B^2\,\mathcal S_{MD}}{3\pi\hbar c^3(2J+1)} .
\label{eq:AMD}
\end{equation}
For an electric dipole $\mathbf d$, $B_0^2$ is replaced by $\chi^2E_0^2$, where $\chi$ is the ratio of the field at the ion to the macroscopic field. Defining $e^2\mathcal S_{ED}$ as the strength \eqref{eq:def} of $\mathbf d$, and averaging over equally populated upper states,
\begin{equation}
A_{ED}=\frac{n\chi^2e^2\omega^3\,\mathcal S_{ED}}{3\pi\varepsilon_0\hbar c^3(2J+1)} .
\label{eq:AED}
\end{equation}
The two amplitudes do not interfere in the total rate: with $\hat{\mathbf b}=\hat{\mathbf k}\times\hat{\mathbf e}$, $\sum_{\rm pol}\hat e_i\hat b_j$ is linear in $\hat{\mathbf k}$ and integrates to zero. The program tests \eqref{eq:AMD} by angular quadrature for each of the fourteen upper states, and both prefactors, at three values of $n$, against the Poynting flux of classical dipoles of twice the transition moment.

The factor $\chi$ is a model of the surroundings, computed quasi-statically because the ion is small against the wavelength; in a nonmagnetic host $\mathbf B$ has no such correction at this order. In the virtual-cavity (Lorentz) model a sphere is drawn around the ion, the dipoles inside are assumed to add nothing at the centre (cubic or random arrangement), and the outside keeps its polarization $P=\varepsilon_0(n^2-1)E$. The wall carries the charge $-P\cos\theta$, whose field at the centre along $\mathbf P$ is $(P/4\pi\varepsilon_0)\int\cos^2\theta\,d\Omega=P/3\varepsilon_0$. In the real-cavity model the sphere, of unit radius, is empty; the potentials $-E_{\rm in}r\cos\theta$ inside and $(-Er+\beta/r^2)\cos\theta$ outside are matched by $E_{\rm in}=E-\beta$ (potential) and $E_{\rm in}=n^2(E+2\beta)$ (normal displacement), so $E_{\rm in}=n^2(3E-2E_{\rm in})$. The results are
\begin{equation}
\chi_{\rm virt}=\frac{n^2+2}{3},\qquad \chi_{\rm real}=\frac{3n^2}{2n^2+1}.
\end{equation}

\section{The Judd--Ofelt form of the electric strength}

All $4f^N$ states have the same parity, so $\mathbf d$ acts only through admixtures of opposite parity caused by the odd part of the crystal field, $V=\sum_{t\,{\rm odd},\,p}A_{tp}\sum_ir_i^tC^t_p(i)$, where $C^k_\mu=\sqrt{4\pi/(2k+1)}\,Y_{k\mu}$. To first order in $V$,
\begin{equation}
\langle f|d_q^{\rm eff}|i\rangle=\sum_\nu\left[\frac{\langle f|d_q|\nu\rangle\langle\nu|V|i\rangle}{E_i-E_\nu}+\frac{\langle f|V|\nu\rangle\langle\nu|d_q|i\rangle}{E_f-E_\nu}\right],
\end{equation}
with $\nu$ in $4f^{N-1}n'l'$ and $l'=2$ or $4$, the only values that $C^1$ reaches from $l=3$. Configurations in which an electron of a filled $d$ shell is excited into $4f$ are left out. The closure approximation replaces both denominators by one constant $-\Delta_{n'l'}$ for each configuration. It requires $\Delta$ to be large against the widths of both configurations and against $E_i-E_f$, and it degrades when $4f^{N-1}5d$ lies low. With $x,y$ in the empty shell, $a_a^\dagger a_xa_y^\dagger a_b=\delta_{xy}a_a^\dagger a_b$ on $4f^N$ states, so the result is a one-electron, spin-free operator in the $f$ shell, and both orderings carry the same radial integrals. Its angular part is
\begin{equation}
W=C^1_q\,\Pi_{l'}\,C^t_p+C^t_p\,\Pi_{l'}\,C^1_q,
\end{equation}
where $\Pi_{l'}$ projects on orbital momentum $l'$.

Operators on the seven $f$ orbitals are expanded in unit tensors $u^\lambda_\mu$. The component $u^\lambda_\lambda$ is proportional to $l_+^\lambda$, which is nonzero for $\lambda\le6$; the others follow by repeated commutation with $l_-$; the normalization is $\sum_\mu\mathrm{tr}(u^\lambda_\mu u^{\lambda\dagger}_\mu)=1$. There are $\sum_0^6(2\lambda+1)=49$ of them, orthogonal by the argument below, so they form a basis. Let $\mathcal K$ be complex conjugation of orbital functions and $O^T=\mathcal KO^\dagger\mathcal K$, which reverses products. Multiplication by a function is unchanged by $T$, and so is $\Pi_{l'}$; hence $W^T=W$. Since $\mathcal K\mathbf l\mathcal K=-\mathbf l$, $l_+^T=\mathcal K(l_x-il_y)\mathcal K=-l_x-il_y=-l_+$, and likewise $l_-^T=-l_-$. Then $(l_+^\lambda)^T=(-1)^\lambda l_+^\lambda$, and $[l_-,u]^T=u^Tl_-^T-l_-^Tu^T=[l_-,u^T]$ carries the sign to all $\mu$. So $W$ contains even $\lambda$ only. The rank $\lambda=0$ is the identity and connects no two levels. The program tests that the odd ranks vanish in $W$ and do not vanish for one ordering alone. With $U^\lambda_\mu=\sum_iu^\lambda_\mu(i)$,
\begin{equation}
d_q^{\rm eff}=e\sum_{\lambda=2,4,6}\ \sum_\mu b_{q\lambda\mu}U^\lambda_\mu .
\end{equation}

For the strength, consider $G(O,O')=\mathrm{Tr}(P_JO^\dagger P_{J'}O')$. The projectors commute with $\mathbf J$ and the trace is cyclic, so $G([J_k,O],O')=G(O,[J_k,O'])$: commutation with $J_k$ is Hermitian for $G$. The $U^\lambda_\mu$ are eigenvectors of $\sum_k[J_k,[J_k,\cdot\,]]$ with value $\lambda(\lambda+1)$ and of $[J_z,\cdot\,]$ with value $\mu$, so different $\lambda,\mu$ are orthogonal, and the ladder relations make the norms equal within a rank. Defining $|U^\lambda|^2=\sum_{\mu MM'}|\langle J'M'|U^\lambda_\mu|JM\rangle|^2$, each norm is $|U^\lambda|^2/(2\lambda+1)$, and
\begin{equation}
\mathcal S_{ED}=\sum_{\lambda=2,4,6}\Omega_\lambda|U^\lambda|^2,\qquad \Omega_\lambda=\sum_{q\mu}\frac{|b_{q\lambda\mu}|^2}{2\lambda+1}.
\label{eq:JO}
\end{equation}
The program tests this with random coefficients. The $\Omega_\lambda$, in m$^2$, belong to the site and not to the line. The traces do not depend on the basis chosen in each level, so Stark splitting leaves them unchanged provided that it does not mix different $J$ and that the spread of $\omega$ is ignored. Because $\mathbf d^{\rm eff}$ is tied to the crystal axes, Stark levels not related by symmetry in general have different electric rates, and \eqref{eq:AED} can fail when the temperature is too low to populate them equally.

\section{The magnetic share}

With $\mu_0=1/\varepsilon_0c^2$, $\mu_0\mu_B^2=e^2\Lambda^2/\varepsilon_0$, where $\Lambda=\hbar/2mc$. Dividing \eqref{eq:AED} by \eqref{eq:AMD},
\begin{equation}
\eta=\frac{A_{MD}}{A_{MD}+A_{ED}}=\frac{n^3\Lambda^2\mathcal S_{MD}}{n^3\Lambda^2\mathcal S_{MD}+n\chi^2\mathcal S_{ED}} .
\label{eq:eta}
\end{equation}
The frequency and the degeneracy cancel. The share is not a constant of the ion: $\mathcal S_{MD}$ and $|U^\lambda|^2$ are free-ion quantities in this model, while $n$, $\chi$ and $\Omega_\lambda$ belong to the host.

\section{Er$^{3+}$, $^4I_{13/2}\to{}^4I_{15/2}$}

\subsection{Hamiltonian and parameters}

The expansion $1/r_{12}=\sum_k(r_<^k/r_>^{k+1})\sum_\mu C^k_\mu(1)C^{k*}_\mu(2)$ gives, inside $4f^{11}$ and apart from the constant $k=0$ term, $H_C=\sum_{k=2,4,6}F^k\sum_{i<j}\sum_\mu C^k_\mu(i)C^{k\dagger}_\mu(j)$, where $F^k$ is $e^2/4\pi\varepsilon_0$ times the radial average of $r_<^k/r_>^{k+1}$. Between $f$ orbitals $C^k_\mu=\kappa_ku^k_\mu$ with $\kappa_k=\langle f\|C^k\|f\rangle=-1.3663,\ 1.1282,\ -1.2774$. The operator $\sum_\mu u^k_\mu u^{k\dagger}_\mu$ is a scalar of trace 1 on seven orbitals, so it equals $\tfrac17$, and removing the eleven $i=j$ terms from the full double sum,
\begin{equation}
H=\tfrac12\sum_kF^k\kappa_k^2\Big[\sum_\mu U^k_\mu U^{k\dagger}_\mu-\tfrac{11}7\Big]+\zeta\sum_i\mathbf l_i\cdot\mathbf s_i .
\end{equation}
Configuration interaction and two-electron magnetic terms are left out.

The values $F^2=2.0\times10^{-18}$~J and $\zeta=4.7\times10^{-20}$~J are rough two-figure sizes known for Er$^{3+}$ from its spectra; they are not computed here. The ratios $F^4/F^2$ and $F^6/F^2$ are computed for a hydrogenic $4f$ orbital, whose radial density is proportional to $x^8e^{-x}$ in a scaled radius. Then $F^k\propto\int_0^\infty x^{7-k}e^{-x}\int_0^xy^{8+k}e^{-y}\,dy\,dx$. The inner integral is $(8+k)!\,[1-e^{-x}\sum_{j=0}^{8+k}x^j/j!]$ by repeated partial integration, and $\int_0^\infty x^\nu e^{-\sigma x}dx=\nu!/\sigma^{\nu+1}$ gives
\begin{equation}
F^k\propto(8+k)!\Big[(7-k)!-\sum_{j=0}^{8+k}\frac{(7-k+j)!}{j!\,2^{\,8-k+j}}\Big].
\end{equation}
The ratios are $0.6681$ and $0.4943$, so $F^2,F^4,F^6=200,\ 133.6,\ 98.9$ in units of $10^{-20}$~J, the energy unit from here on. The host is a model with round parameters: $n=1.5$ and $\Omega_2,\Omega_4,\Omega_6=4,1,1\times10^{-24}$~m$^2$.

\subsection{Levels and mixing}

The matrix of $H$ is built in the 364 determinants of $4f^{11}$. Projected on the $LS$ states with $M=\tfrac{13}2$, with the phases of \eqref{eq:mixed} and the Coulomb energy of $^4I$ as zero, it gives
\begin{align}
H_{15/2}&=\begin{pmatrix}-14.100&-9.400&0\\-9.400&37.838&-9.382\\0&-9.382&75.363\end{pmatrix}\quad(^4I,\,^2K,\,^2L),\\
H_{13/2}&=\begin{pmatrix}-2.350&-5.025&-2.809\\-5.025&49.168&6.005\\-2.809&6.005&67.428\end{pmatrix}\quad(^4I,\,^2K,\,^2I).
\end{align}
The $^4I$ entries can be found by hand. Inside a term the spin--orbit operator is a vector in orbit times a vector in spin, so the projection argument applied to each makes it $\xi\,\mathbf L\cdot\mathbf S$. The state $|\tfrac{15}2,\tfrac{15}2\rangle$ is one determinant, with seven electrons up and four down in $m=3,2,1,0$. Its expectation value is $\zeta\sum m_lm_s=\zeta(0-\tfrac12\cdot6)=-3\zeta$, and $\mathbf L\cdot\mathbf S=LS=9$, so $\xi=-\zeta/3$ and the multiplet is inverted. For $J=\tfrac{13}2$, $\mathbf L\cdot\mathbf S=\tfrac12(48.75-42-3.75)=1.5$, giving $-\zeta/2$. These are $-14.100$ and $-2.350$, with first-order gap $5\zeta/2=11.750$.

The lowest roots are $-15.778$ and $-2.906$. Mixing lowers the ground level by $1.678$ and the upper one by $0.556$, which widens the gap to $12.872$. This gives $\omega=1.2206\times10^{15}$~rad/s and a vacuum wavelength of $1.543\times10^{-6}$~m. The observed line lies at roughly $1.5\times10^{-6}$~m; since $\zeta$ was taken from the spectra, this agreement is consistency and not prediction. The eigenvectors are
\begin{align}
|\tfrac{15}2\rangle&=0.9843\,|^4I\rangle+0.1757\,|^2K\rangle+0.0181\,|^2L\rangle,\\
|\tfrac{13}2\rangle&=0.9952\,|^4I\rangle+0.0924\,|^2K\rangle+0.0319\,|^2I\rangle .
\end{align}
In first-order perturbation theory the $^2K$ coefficient is $-H_{12}/(H_{22}-H_{11})$, here $9.400/51.938=0.18$ and $5.025/51.518=0.10$. Both elements $H_{12}$ are negative in this phase convention, so the $^2K$ amplitude adds to the $^4I$ amplitude.

\subsection{Strengths}

With $\sqrt{X}=4.3818$ and $2.7325$, equation \eqref{eq:mixed} gives
\begin{align}
0.9843\times0.9952\times4.3818&=4.292,\nonumber\\
0.1757\times0.0924\times2.7325&=0.044,\nonumber\\
\mathcal S_{MD}=(4.2922+0.0443)^2&=18.81 .
\end{align}
This is $0.9795$ of the pure $LS$ value, a reduction of 2\% relative to $19.2$. The program tests this two-term value against the direct sum \eqref{eq:def} over the $16\times14$ eigenvectors of the full matrix, and tests that at $10^{-3}\zeta$ the strength and the gap return to $19.2$ and the first-order value.

The squared tensor elements for $\lambda=2,4,6$ are $0.0199,\ 0.1173,\ 1.4742$ for pure $^4I$ and $0.0195,\ 0.1172,\ 1.4286$ for the mixed levels. The rank 6 dominates. In units of $10^{-24}$~m$^2$,
\begin{equation}
\mathcal S_{ED}=4\times0.0195+0.1172+1.4286=0.0780+0.1172+1.4286=1.6238 .
\end{equation}
The magnetic strength on the same scale is $\Lambda^2\mathcal S_{MD}=3.7280\times10^{-26}\times18.8059=0.70108\times10^{-24}$~m$^2$.

\subsection{Rates and share}

Equation \eqref{eq:AMD} with $n=1$, $2J+1=14$, $\mu_B=9.27401\times10^{-24}$~J/T and the $\omega$ above gives $9.859$~s$^{-1}$. In the host $n^3=3.3750$, and for the virtual cavity $\chi=1.4167$ and $n\chi^2=3.0104$. Then
\begin{align}
A_{MD}&=3.3750\times9.859=33.27\ {\rm s^{-1}},\\
A_{ED}&=33.27\times\frac{3.0104\times1.6238}{3.3750\times0.70108}=33.27\times\frac{4.888}{2.366}=68.74\ {\rm s^{-1}},\\
\eta&=\frac{33.27}{33.27+68.74}=0.326 .
\end{align}
The level $^4I_{13/2}$ is the first excited level, so this line is its only radiative exit. The total rate is $102$~s$^{-1}$ and the radiative lifetime $9.8\times10^{-3}$~s (9.8 ms). The rates scale as $\omega^3$ and the gap is nearly proportional to $\zeta$, so half a unit in the last figure of $\zeta$, about 1\%, moves the rates by about 3\% and their second figure is already uncertain; the extra digits above only let the arithmetic be followed. In this model host about one third of the photons are magnetic-dipole photons.

\subsection{What the share depends on}

The free-ion part is stable within this model at the percent level, though not to all digits shown: half a unit in the last figure of $F^2$, at fixed ratios, moves $\mathcal S_{MD}$ by about $0.02$ and $|U^6|^2$ by about $0.002$, and leaves $\eta$ at $0.326$. Scaling $\zeta$ by $0.8$ and $1.2$ at fixed $F^k$ moves $\mathcal S_{MD}$ to $18.93$ and $18.68$, within $0.7\%$ of $18.81$, and $|U^6|^2$ to $1.442$ and $1.415$. Pure $LS$ strengths give $\eta=0.324$, slightly below the mixed value $0.326$, although mixing reduces $\mathcal S_{MD}$: it reduces $|U^6|^2$ by 3\% of its $LS$ value and $\mathcal S_{MD}$ by only 2\%, and \eqref{eq:eta} depends on the ratio of the strengths. The correction $(g_s-1)^2$ raises $A_{MD}$ by $0.46\%$ of its value.

The host part is not stable. Halving $\Omega_6$ raises the share to $0.46$ and doubling it lowers the share to $0.20$. At fixed $\Omega_\lambda$ the index enters \eqref{eq:eta} through $n^2/\chi^2$. For the virtual cavity this is $9w/(w+2)^2$ with $w=n^2$, whose derivative is proportional to $(w+2)-2w$ and vanishes at $n^2=2$. The share therefore has a flat maximum at $n=\sqrt2$, which accounts for the nearly equal values $0.325$ at $n=1.3$ and $0.326$ at $n=1.5$, and for the fall to $0.302$ at $n=2$. The real cavity has $\chi=1.2273$ at $n=1.5$, and with the same $\Omega_\lambda$ gives $A_{ED}=51.6$~s$^{-1}$ and $\eta=0.39$. This comparison holds $\Omega_\lambda$ fixed. When the $\Omega_\lambda$ are fitted to measured intensities, the data determine $\chi^2\Omega_\lambda$ in a host without dispersion, and the share is then independent of the cavity model as long as the same $\chi$ is used in the fit and in \eqref{eq:eta}.

At a site with inversion symmetry all odd $A_{tp}$ vanish, the static $\Omega_\lambda$ are zero, and \eqref{eq:eta} gives $\eta=1$ up to contributions from odd vibrations, which this model omits. Electric-quadrupole emission has also been left out. It arises from the term $i\mathbf k\cdot\mathbf r$ in the expansion of the plane wave, so its effective dipole length is of order $kr^2$. Taking the Bohr radius as a scale for the $4f$ shell, $(n\omega/c)^2a_0^4=2.9\times10^{-28}$~m$^2$. This is an order-of-magnitude scale without angular factors, not a line strength, and it lies more than three orders of magnitude below both $\mathcal S_{ED}$ and $\Lambda^2\mathcal S_{MD}$.

The program that performs the tests and computes these numbers follows, with its output.

\section*{Table of computed values}
\begin{verbatim}
pure 4I (L=6, S=3/2); strengths in mu_B^2
J=9/2: g=0.72727  S(J,J-1)=0.0000  S(J,J)=130.9091  S(J,J+1)=19.0909
J=11/2: g=0.96503  S(J,J-1)=19.0909  S(J,J)=399.5245  S(J,J+1)=25.3846
J=13/2: g=1.10769  S(J,J-1)=25.3846  S(J,J)=837.4154  S(J,J+1)=19.2000
J=15/2: g=1.20000  S(J,J-1)=19.2000  S(J,J)=1468.8000  S(J,J+1)=0.0000
sum over final J from 13/2 = 882.0000 mu_B^2
2K strength 15/2-13/2 = 7.4667 mu_B^2
sqrt X(4I) = 4.3818, sqrt X(2K) = 2.7325 mu_B
hydrogenic F4/F2 = 0.6681, F6/F2 = 0.4943
F2, F4, F6 = 200.00 133.63 98.86 (1e-20 J); zeta = 4.70 (1e-20 J)
<f||C^k||f>, k=2,4,6 = -1.3663 1.1282 -1.2774
H(15/2), basis 4I 2K 2L, 1e-20 J from 4I Coulomb energy:
   -14.100 -9.400 -0.000
   -9.400 37.838 -9.382
   -0.000 -9.382 75.363
H(13/2), basis 4I 2K 2I, 1e-20 J:
   -2.350 -5.025 -2.809
   -5.025 49.168 6.005
   -2.809 6.005 67.428
lowest roots 15/2, 13/2 = -15.778 -2.906 (1e-20 J)
coefficients 15/2 (4I 2K 2L) = 0.9843 0.1757 0.0181
coefficients 13/2 (4I 2K 2I) = 0.9952 0.0924 0.0319
gap = 12.872, first-order 5 zeta/2 = 11.750 (1e-20 J)
omega = 1.2206e+15 rad/s, vacuum wavelength = 1.5432e-06 m
amplitudes 4I, 2K = 4.2922 0.0443 mu_B; S_MD = 18.8059 mu_B^2
S_MD / LS value = 0.9795; g_s = 2.00232, (g_s-1)^2 = 1.00464
|U^k|^2, k=2,4,6: pure LS 0.0199 0.1173 1.4742 ; mixed 0.0195 0.1172 1.4286
n = 1.5, Omega2,4,6 = 4.0 1.0 1.0 (1e-24 m^2)
Omega_k |U^k|^2 = 0.0780 0.1172 1.4286 ; S_ED = 1.6238 (1e-24 m^2)
mu_B = 9.27401e-24 J/T; (hbar/2mc)^2 = 3.7280e-26 m^2; times S_MD = 7.0108e-25 m^2
n^3 = 3.3750; chi = 1.4167, n chi^2 = 3.0104 (virtual cavity)
A_MD vacuum = 9.859 1/s; A_MD = 33.273 1/s; A_ED = 68.741 1/s
A_total = 102.014 1/s; lifetime = 9.8026e-03 s; magnetic share = 0.3262
share with pure LS strengths = 0.3244
real cavity: chi = 1.2273, A_ED = 51.589 1/s, share = 0.3921
Omega6 = 0.5 (1e-24 m^2): share = 0.4636
Omega6 = 2.0 (1e-24 m^2): share = 0.2048
n = 1.3: share = 0.3254
n = 2.0: share = 0.3016
zeta x 0.8: S_MD = 18.9260 mu_B^2, |U^k|^2 = 0.0196 0.1175 1.4420
zeta x 1.2: S_MD = 18.6773 mu_B^2, |U^k|^2 = 0.0194 0.1168 1.4145
quadrupole scale (n omega/c)^2 a0^4 = 2.92e-28 m^2
\end{verbatim}
